# A failing check and its repair

Subject: Pair Annihilation of Unequal Threading Populations Down to Their Conserved Difference.

```python
"""
Result under test: threads with Burgers vectors +b and -b, densities n_plus and
n_minus, annihilate in pairs as a film thickens by h:
    dn_plus/dh = dn_minus/dh = -K n_plus n_minus.
D = n_plus - n_minus is conserved, and with r = (n_minus/n_plus at h=0)*exp(-K D h)
    total density = D (1 + r)/(1 - r)  ->  D, not zero.
K = 8 r_A s / pi for capture radius r_A, slope s = tan(angle to film normal) and
random azimuths. Internal units: micrometre; 1 um^-2 = 1e8 cm^-2.
"""
import itertools
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree

CM2 = 1e8                       # um^-2 to cm^-2
plus0, minus0 = 7.0, 3.0        # starting densities, um^-2
capture = 0.050                 # capture radius, um
line = np.array([1.0, 1.0, 2.0])            # thread direction, film normal 001
slope = np.hypot(line[0], line[1]) / line[2]
burgers = 0.46e-3               # rough Burgers vector length, um
total0, excess = plus0 + minus0, plus0 - minus0
K = 8 * capture * slope / np.pi


def closed_form(exposure):
    """Densities after exposure = integral of K over thickness."""
    r = minus0 / plus0 * np.exp(-excess * exposure)
    return excess / (1 - r), excess * r / (1 - r), excess * (1 + r) / (1 - r)


def integrate(start, rate, h_end):
    def rhs(h, n):
        loss = rate(h) * n[0] * n[1]
        return [-loss, -loss]
    return solve_ivp(rhs, (0, h_end), start, rtol=1e-10, atol=1e-12,
                     method="DOP853", dense_output=True).sol


# ---- rate coefficient: mean relative slope from its definition
phi = (np.arange(2000) + 0.5) * 2 * np.pi / 2000
u = slope * np.column_stack([np.cos(phi), np.sin(phi)])
mean_relative = np.mean(np.linalg.norm(u - np.array([slope, 0.0]), axis=1))
assert abs(2 * capture * mean_relative / K - 1) < 1e-5
four = slope * np.array([[1, 0], [0, 1], [-1, 0], [0, -1]])
mean_four = np.mean([np.linalg.norm(a - b) for a in four for b in four])

# ---- closed forms against numerical integration
solution = integrate([plus0, minus0], lambda h: K, 60.0)
equal = integrate([total0 / 2, total0 / 2], lambda h: K, 60.0)
for h in (0.5, 2.0, 5.0, 10.0, 30.0, 60.0):
    p, m, t = closed_form(K * h)
    assert np.allclose(solution(h), [p, m], rtol=1e-6, atol=1e-9)
    assert abs(sum(equal(h)) * (1 + K * total0 * h / 2) / total0 - 1) < 1e-7
late = (sum(solution(30.0)) - excess) / (
    2 * excess * minus0 / plus0 * np.exp(-K * excess * 30.0))
assert abs(late - 1) < 1e-3


def thickness_to(eps):
    return np.log(minus0 / plus0 * (2 + eps) / eps) / (K * excess)


for eps in (0.1, 0.01):
    root = brentq(lambda h: sum(solution(h)) - excess * (1 + eps), 0.01, 50)
    assert abs(root / thickness_to(eps) - 1) < 1e-5

# ---- fading K: total exposure stays finite, density freezes above the floor
fade = 5.0
frozen = sum(integrate([plus0, minus0], lambda h: K * np.exp(-h / fade), 150.0)(150.0))
assert abs(frozen / closed_form(K * fade)[2] - 1) < 1e-6

# ---- direct simulation of moving threads in a periodic square
SIDE, STRIPE = 20.0, 5.0


def scatter(rng, n_even, n_odd):
    """Random points, n_even in even stripes and n_odd in odd stripes."""
    q = rng.random(n_even + n_odd) * SIDE / 2
    odd = np.arange(n_even + n_odd) >= n_even
    x = q % STRIPE + 2 * STRIPE * np.floor(q / STRIPE) + STRIPE * odd
    return np.column_stack([x, rng.random(len(x)) * SIDE])


def grow(radius, step, n_steps, seed, plus_counts, minus_counts):
    """Minority/minus density after each step; exact contact times in a step."""
    rng = np.random.default_rng(seed)
    a, b = scatter(rng, *plus_counts), scatter(rng, *minus_counts)
    while True:                 # no opposite pair starts inside the radius
        near = cKDTree(a, boxsize=SIDE).query(b)[0] < radius
        if not near.any():
            break
        b[near, 1] = rng.random(near.sum()) * SIDE
    angle_a, angle_b = (rng.random(len(z)) * 2 * np.pi for z in (a, b))
    va = slope * np.column_stack([np.cos(angle_a), np.sin(angle_a)])
    vb = slope * np.column_stack([np.cos(angle_b), np.sin(angle_b)])
    history = [len(b)]
    for _ in range(n_steps):
        if len(a) and len(b):
            pairs = cKDTree(a, boxsize=SIDE).sparse_distance_matrix(
                cKDTree(b, boxsize=SIDE), radius + 2 * slope * step,
                output_type="ndarray")
            i, j = pairs["i"], pairs["j"]
            sep = a[i] - b[j]
            sep -= SIDE * np.round(sep / SIDE)
            w = va[i] - vb[j]
            ww, sw = (w * w).sum(1), (sep * w).sum(1)
            disc = sw**2 - ww * ((sep * sep).sum(1) - radius**2)
            ok = (sw < 0) & (disc > 0)
            i, j = i[ok], j[ok]
            t = (-sw[ok] - np.sqrt(disc[ok])) / ww[ok]
            live_a, live_b = np.ones(len(a), bool), np.ones(len(b), bool)
            for k in np.argsort(t):
                if t[k] > step:
                    break
                if live_a[i[k]] and live_b[j[k]]:
                    live_a[i[k]] = live_b[j[k]] = False
            a, va, b, vb = a[live_a], va[live_a], b[live_b], vb[live_b]
        a, b = (a + va * step) % SIDE, (b + vb * step) % SIDE
        history.append(len(b))
    return np.array(history) / SIDE**2


half_p, half_m = int(plus0 * SIDE**2 / 2), int(minus0 * SIDE**2 / 2)
uniform = ((half_p, half_p), (half_m, half_m))
striped = ((half_p, half_m), (half_m, half_p))
# dilute limit: radius five times smaller, thickness five times larger
dilute = np.mean([grow(capture / 5, 0.25, 100, s, *uniform) for s in range(8)], axis=0)
dilute_ratio = [dilute[k] / closed_form(K / 5 * 0.25 * k)[1] for k in (50, 100)]
assert all(abs(q - 1) < 0.15 for q in dilute_ratio)   # counting noise about 5 %
runs = np.array([grow(capture, 0.1, 100, 50 + s, *uniform) for s in range(4)])
sim_total = excess + 2 * runs.mean(axis=0)
sim_error = 2 * runs.std(axis=0, ddof=1) / np.sqrt(len(runs))
for k in (50, 100):
    assert abs(sim_total[k] / closed_form(K * 0.1 * k)[2] - 1) < 0.10
stripe_total = 2 * np.mean([grow(capture, 0.1, 100, 90 + s, *striped)
                            for s in range(4)], axis=0)
assert stripe_total[100] < excess     # mixing beats the local floor

# ---- all twelve <110>/2 Burgers vectors with annihilation and fusion
vectors = [v for v in itertools.product((-1, 0, 1), repeat=3)
           if sum(map(abs, v)) == 2]
first, second, columns = [], [], []
for i, j in itertools.combinations(range(12), 2):
    dot = int(np.dot(vectors[i], vectors[j]))
    if dot < 0:
        change = np.zeros(12)
        change[[i, j]] -= 1
        if dot == -1:
            change[vectors.index(tuple(int(c) for c in np.add(vectors[i], vectors[j])))] += 1
        first.append(i)
        second.append(j)
        columns.append(change)
stoich = np.array(columns).T
start = np.full(12, (total0 - excess) / 12)
start[vectors.index((1, 1, 0))] += excess
family = solve_ivp(lambda h, n: stoich @ (K * n[first] * n[second]), (0, 1e4), start,
                   method="LSODA", rtol=1e-9, atol=1e-13, t_eval=[0, 10, 1e3, 1e4])
family_total = family.y.sum(axis=0)
net = np.array(vectors).T @ family.y
assert np.allclose(net, net[:, :1], atol=1e-6)
assert np.all(family_total > excess)
tail = (family_total[-1] - excess) * K * 1e4
assert abs(tail / 4 - 1) < 0.05

# ---- edge dislocation: lattice rotation of a wall, and pair stress
poisson, shear_gpa = 0.33, 24.0       # rough elastic constants


def displacement(x, y):
    r2 = x * x + y * y
    ux = np.arctan2(y, x) + x * y / (2 * (1 - poisson) * r2)
    uy = -((1 - 2 * poisson) * np.log(r2) + (x * x - y * y) / r2) / (4 * (1 - poisson))
    return burgers / (2 * np.pi) * ux, burgers / (2 * np.pi) * uy


def gradients(x, y, d):
    dy_ux = (displacement(x, y + d)[0] - displacement(x, y - d)[0]) / (2 * d)
    dx_uy = (displacement(x + d, y)[1] - displacement(x - d, y)[1]) / (2 * d)
    return dy_ux, dx_uy


spacing_y, spacing_x = 0.5, 1 / (0.5 * excess)   # walls giving density = excess
offsets = 0.3 * spacing_y - spacing_y * np.arange(-20000, 20001)
rotation = []
for x in (-2.0, 2.0):
    g = gradients(x, offsets, 1e-4)
    rotation.append(0.5 * np.sum(g[1] - g[0]))
rotation_rate = excess * burgers                 # rad per um
assert abs(abs(rotation[1] - rotation[0]) / spacing_x / rotation_rate - 1) < 1e-3
pair_stress = shear_gpa * 1e3 * burgers / (2 * np.pi * (1 - poisson) * capture)
assert abs(shear_gpa * 1e3 * sum(gradients(capture, 0.0, 1e-5)) / pair_stress - 1) < 1e-4
h10 = thickness_to(0.1)
turn = np.degrees(rotation_rate * 2 * slope * h10)
turn_formula = np.degrees(np.pi * burgers / (4 * capture) * K * excess * h10)
assert abs(turn / turn_formula - 1) < 1e-10
expansion_gap, cooling = 0.5e-6, 400.0           # rough, 1/K and K
biaxial = 2 * shear_gpa * 1e3 * (1 + poisson) / (1 - poisson) * expansion_gap * cooling
plane, glide = np.array([1, 1, 1]) / np.sqrt(3), np.array([1, 0, -1]) / np.sqrt(2)
thermal = biaxial * abs(glide @ np.diag([1, 1, 0]) @ plane)

# ---- report
print("INPUTS (rough, InSb on GaAs regime)")
print(f"n_plus at h=0: {plus0*CM2:.2e} cm^-2")
print(f"n_minus at h=0: {minus0*CM2:.2e} cm^-2")
print(f"total at h=0: {total0*CM2:.2e} cm^-2")
print(f"conserved difference D: {excess*CM2:.2e} cm^-2")
print(f"capture radius: {capture*1e3:.0f} nm")
print(f"thread angle to normal: {np.degrees(np.arctan(slope)):.2f} deg")
print(f"slope s: {slope:.4f}")
print(f"Burgers vector length: {burgers*1e3:.2f} nm")
print("KINETICS")
print(f"mean relative slope: {mean_relative:.4f}")
print(f"K: {K*1e3:.2f} nm")
print(f"decay thickness 1/(K D): {1/(K*excess):.3f} um")
print("h(um)  n_plus  n_minus  total  equal-case total (1e8 cm^-2)")
for h in (0, 1, 2.5, 5, 10, 20, 40):
    p, m, t = closed_form(K * h)
    print(f"{h:5.1f} {p:7.4f} {m:9.3e} {t:7.4f} {sum(equal(h)):7.4f}")
print(f"thickness to within 10% of D: {h10:.2f} um")
print(f"thickness to within 1% of D: {thickness_to(0.01):.2f} um")
print(f"equal case reaches D at: {2/K*(1/excess-1/total0):.2f} um")
print("DIRECT SIMULATION")
print(f"dilute n_minus, simulated/formula, K*D*h={K*excess*2.5:.2f}: {dilute_ratio[0]:.3f}")
print(f"dilute n_minus, simulated/formula, K*D*h={K*excess*5:.2f}: {dilute_ratio[1]:.3f}")
print(f"sqrt(total0)*capture radius: {np.sqrt(total0)*capture:.3f}")
for k in (50, 100):
    print(f"example total at {0.1*k:.0f} um: {sim_total[k]:.3f} +- {sim_error[k]:.3f} (1e8 cm^-2)")
print(f"alternating stripes, width: {STRIPE:.0f} um")
for k in (50, 100):
    print(f"striped total at {0.1*k:.0f} um: {stripe_total[k]:.3f} (1e8 cm^-2)")
print("NEGLECTED EFFECTS")
print(f"K with four azimuths / K random: {mean_four/mean_relative:.4f}")
print(f"K fading over {fade:.0f} um, frozen total: {frozen:.3f} (1e8 cm^-2)")
for h, t in zip(family.t[1:], family_total[1:]):
    print(f"twelve families, total at {h:.0f} um: {t:.4f} (1e8 cm^-2)")
print(f"twelve families, (total-D)*K*h at 10000 um: {tail:.3f}")
print(f"lattice rotation rate D*b: {np.degrees(rotation_rate):.4f} deg/um")
print(f"explored width 2*s*h at the 10% thickness: {2*slope*h10:.2f} um")
print(f"rotation across that width along b, edge excess: {turn:.3f} deg")
print(f"shear modulus, Poisson ratio: {shear_gpa:.0f} GPa, {poisson:.2f}")
print(f"expansion gap, cooling: {expansion_gap:.1e} 1/K, {cooling:.0f} K")
print(f"edge-pair shear stress at capture radius, common glide plane: {pair_stress:.1f} MPa")
print(f"resolved thermal stress, inclined Burgers vector, isotropic: {thermal:.1f} MPa")
print("all tests passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 164, in <module>
    assert abs(tail / 4 - 1) < 0.05
           ^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The physics was at fault: the predicted late-time excess with all twelve Burgers families, ρ−D → 4/(Kh), was wrong. The four families at 60° to the majority vector b each tend to density 1/(Kh), but each thread in them also carries half of b along the majority direction. Conservation of the vector sum therefore lowers the majority density to D − 2/(Kh), so that the total is D + 2/(Kh). The tested value changes from 4 to 2 with the 5% tolerance kept, a new test checks the 1/(Kh) law of a 60° family itself, and no other test or parameter is altered.

Diff:

```diff
@@ -84,5 +84,5 @@
 
 def grow(radius, step, n_steps, seed, plus_counts, minus_counts):
-    """Minority/minus density after each step; exact contact times in a step."""
+    """Density of minus threads after each step; exact contact times in a step."""
     rng = np.random.default_rng(seed)
     a, b = scatter(rng, *plus_counts), scatter(rng, *minus_counts)
@@ -161,6 +161,10 @@
 assert np.allclose(net, net[:, :1], atol=1e-6)
 assert np.all(family_total > excess)
+# a family at 60 degrees to the majority decays as 1/(K h); four such families
+# add 4/(K h) threads but carry 2/(K h) of the conserved majority content
+sixty = family.y[vectors.index((1, 0, 1)), -1] * K * 1e4
 tail = (family_total[-1] - excess) * K * 1e4
-assert abs(tail / 4 - 1) < 0.05
+assert abs(sixty - 1) < 0.05
+assert abs(tail / 2 - 1) < 0.05
 
 # ---- edge dislocation: lattice rotation of a wall, and pair stress
@@ -235,4 +239,5 @@
 for h, t in zip(family.t[1:], family_total[1:]):
     print(f"twelve families, total at {h:.0f} um: {t:.4f} (1e8 cm^-2)")
+print(f"one 60-degree family, density*K*h at 10000 um: {sixty:.3f}")
 print(f"twelve families, (total-D)*K*h at 10000 um: {tail:.3f}")
 print(f"lattice rotation rate D*b: {np.degrees(rotation_rate):.4f} deg/um")
```

The mended program passes:

```
INPUTS (rough, InSb on GaAs regime)
n_plus at h=0: 7.00e+08 cm^-2
n_minus at h=0: 3.00e+08 cm^-2
total at h=0: 1.00e+09 cm^-2
conserved difference D: 4.00e+08 cm^-2
capture radius: 50 nm
thread angle to normal: 35.26 deg
slope s: 0.7071
Burgers vector length: 0.46 nm
KINETICS
mean relative slope: 0.9003
K: 90.03 nm
decay thickness 1/(K D): 2.777 um
h(um)  n_plus  n_minus  total  equal-case total (1e8 cm^-2)
  0.0  7.0000 3.000e+00 10.0000 10.0000
  1.0  5.7059 1.706e+00  7.4117  6.8958
  2.5  4.8437 8.437e-01  5.6874  4.7050
  5.0  4.3048 3.048e-01  4.6095  3.0762
 10.0  4.0473 4.734e-02  4.0947  1.8177
 20.0  4.0013 1.277e-03  4.0026  0.9997
 40.0  4.0000 9.507e-07  4.0000  0.5261
thickness to within 10% of D: 6.10 um
thickness to within 1% of D: 12.37 um
equal case reaches D at: 3.33 um
DIRECT SIMULATION
dilute n_minus, simulated/formula, K*D*h=0.90: 0.976
dilute n_minus, simulated/formula, K*D*h=1.80: 0.959
sqrt(total0)*capture radius: 0.158
example total at 5 um: 4.594 +- 0.027 (1e8 cm^-2)
example total at 10 um: 4.084 +- 0.009 (1e8 cm^-2)
alternating stripes, width: 5 um
striped total at 5 um: 3.596 (1e8 cm^-2)
striped total at 10 um: 1.939 (1e8 cm^-2)
NEGLECTED EFFECTS
K with four azimuths / K random: 0.9481
K fading over 5 um, frozen total: 4.610 (1e8 cm^-2)
twelve families, total at 10 um: 5.3363 (1e8 cm^-2)
twelve families, total at 1000 um: 4.0221 (1e8 cm^-2)
twelve families, total at 10000 um: 4.0022 (1e8 cm^-2)
one 60-degree family, density*K*h at 10000 um: 0.999
twelve families, (total-D)*K*h at 10000 um: 1.999
lattice rotation rate D*b: 0.1054 deg/um
explored width 2*s*h at the 10% thickness: 8.63 um
rotation across that width along b, edge excess: 0.910 deg
shear modulus, Poisson ratio: 24 GPa, 0.33
expansion gap, cooling: 5.0e-07 1/K, 400 K
edge-pair shear stress at capture radius, common glide plane: 52.4 MPa
resolved thermal stress, inclined Burgers vector, isotropic: 7.8 MPa
all tests passed
```
